# Why an elliptical nanowire splits its first two doublets at different orders: a program that tests the result

```python
"""
Result under test: a hard-wall wire whose section is an ellipse with semi-axes
R*exp(eta), R*exp(-eta) has doublet splittings (cos member minus sin member)
    l = 1 :  -2*eta*E1               (first order in eta)
    l = 2 :  -(eta^2/2)*(k2^2+2)*E2  (second order in eta)
with E_l = k_l^2 in units hbar^2/(2 m R^2), k_l = first zero of J_l.
a_n are the zeros of J_0.  Q = d^2/dx^2 - d^2/dy^2 acts on modes of the disc.
Reference levels: free waves J_n(kr)cos(n t) or J_n(kr)sin(n t) are made to
vanish on the true boundary, without any perturbation theory.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln, jn_zeros, jv, jvp, kv, kvp

BRACKET = {1: (3.4, 4.3), 2: (4.6, 5.3), 3: (6.0, 6.7)}


def ellipse(eta):
    return lambda t: 1 / np.sqrt(np.exp(-2 * eta) * np.cos(t)**2
                                 + np.exp(2 * eta) * np.sin(t)**2)


def lobed(amplitude, lobes):
    return lambda t: 1 + amplitude * np.cos(lobes * t)


def level(l, member, radius, size=14):
    """k^2 of one doublet member for the boundary r = radius(t)."""
    t = (np.arange(size) + 0.5) * np.pi / (2 * size)
    orders = 2 * np.arange(size) + (1 if l % 2 else 0)
    if l % 2 == 0 and member == "sin":
        orders = orders + 2
    trig = np.cos if member == "cos" else np.sin
    angular = trig(np.outer(t, orders))
    r = radius(t)[:, None]

    def determinant(k):
        scale = np.exp(gammaln(orders + 1) - orders * np.log(k / 2))
        return np.linalg.det(jv(orders[None, :], k * r) * angular * scale)

    return brentq(determinant, *BRACKET[l], xtol=1e-14, rtol=1e-14)**2


def splitting(l, radius):
    return level(l, "cos", radius) - level(l, "sin", radius)


k1, k2 = jn_zeros(1, 1)[0], jn_zeros(2, 1)[0]
E1, E2 = k1**2, k2**2
a = jn_zeros(0, 400)
gap = a[1]**2 - E2

# --- disc modes on a polar quadrature grid
nodes, weights = np.polynomial.legendre.leggauss(60)
rr = (nodes[:, None] + 1) / 2
tt = np.arange(48)[None, :] * 2 * np.pi / 48
area = weights[:, None] / 2 * rr * 2 * np.pi / 48


def mode(l, n, member="cos"):
    """Normalized disc mode: value, x derivative, y derivative."""
    k = jn_zeros(l, n)[-1]
    if member == "cos":
        ang, dang = np.cos(l * tt), -l * np.sin(l * tt)
    else:
        ang, dang = np.sin(l * tt), l * np.cos(l * tt)
    f = jv(l, k * rr) * ang
    fr = k * jvp(l, k * rr) * ang
    ft = jv(l, k * rr) * dang / rr
    norm = np.sqrt(np.sum(area * f**2))
    return (f / norm, (np.cos(tt) * fr - np.sin(tt) * ft) / norm,
            (np.sin(tt) * fr + np.cos(tt) * ft) / norm)


def q_element(p, q):
    return -np.sum(area * (p[1] * q[1] - p[2] * q[2]))


one_c, one_s = mode(1, 1), mode(1, 1, "sin")
two_c, two_s = mode(2, 1), mode(2, 1, "sin")
share_x = np.sum(area * one_c[1]**2) / E1
assert abs(share_x - 0.75) < 1e-9
assert abs(q_element(one_c, one_c) + E1 / 2) < 1e-8
assert abs(q_element(one_s, one_s) - E1 / 2) < 1e-8
for pair in ((two_c, two_c), (two_s, two_s), (two_c, two_s)):
    assert abs(q_element(*pair)) < 1e-8
M = 2 * np.sqrt(2) * k2 * a / np.abs(a**2 - E2)
for n in range(1, 6):
    zero = mode(0, n)
    assert abs(abs(q_element(zero, two_c)) - M[n - 1]) < 1e-7
    assert abs(q_element(zero, two_s)) < 1e-8
    via_cos = q_element(mode(4, n), two_c)
    via_sin = q_element(mode(4, n, "sin"), two_s)
    assert abs(via_cos) > 0.1 and abs(via_cos - via_sin) < 1e-7

# --- closed form of the sum over the l = 0 levels
terms = a**2 / (a**2 - E2)**3
assert abs(terms.sum() - (E2 + 2) / 64) < 1e-8
near_share = terms[1] / terms.sum()

# --- both laws against the true ellipse
small = 0.001
coef1 = splitting(1, ellipse(small)) / small
coef2 = splitting(2, ellipse(small)) / small**2
law1, law2 = -2 * E1, -E2 * (E2 + 2) / 2
assert abs(coef1 / law1 - 1) < 1e-4
assert abs(coef2 / law2 - 1) < 3e-4
powers = []
for l in (1, 2, 3):
    ratio = splitting(l, ellipse(0.008)) / splitting(l, ellipse(0.004))
    powers.append(np.log2(ratio))
    assert abs(powers[-1] - l) < 0.02

# --- exchange of the axes: l = 1 members swap, l = 2 members stay
plus, minus = ellipse(0.05), ellipse(-0.05)
assert abs(level(1, "cos", plus) - level(1, "sin", minus)) < 1e-8
assert abs(level(1, "cos", plus) - level(1, "cos", minus)) > 0.1
for member in ("cos", "sin"):
    assert abs(level(2, member, plus) - level(2, member, minus)) < 1e-8
for l in (1, 2):
    for member in ("cos", "sin"):
        assert abs(level(l, member, ellipse(0.08))
                   - level(l, member, ellipse(0.08), 18)) < 1e-7

# --- other outlines: the Fourier content of the wall decides
pure2 = splitting(2, lobed(small, 2)) / small**2
assert abs(pure2 / (-E2 * (E2 - 1) / 2) - 1) < 3e-4
four_lobe = splitting(2, lobed(1e-4, 4)) / 1e-4
assert abs(four_lobe / (-2 * E2) - 1) < 2e-3
assert abs(splitting(1, lobed(0.002, 4))) < 1e-8
assert abs(splitting(1, lobed(0.002, 6))) < 1e-8
assert abs(splitting(2, lobed(0.002, 6))) < 1e-8

# --- worked example: InGaAs gate-all-around wire, rough typical values
mass, R, eta = 0.041, 15.0, 0.02            # electron masses, nm, none
barrier, mass_b = 2.0, 0.3                  # eV, electron masses (oxide)
alpha, mobility, eps_r = 1.2, 3000.0, 13.9  # 1/eV, cm2/Vs, none
field, density = 0.01, 0.1                  # MV/cm, electrons per nm
kin = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
unit = kin / (mass * R**2) * 1e3                         # meV
eta_star = gap / (4 * M[1])


def two_level(x):
    return gap / 2 - np.sqrt(gap**2 / 4 + 4 * x**2 * M[1]**2)


print(f"k1, k2, a1, a2: {k1:.4f} {k2:.4f} {a[0]:.4f} {a[1]:.4f}")
print(f"k1^2, k2^2, a2^2: {E1:.3f} {E2:.3f} {a[1]**2:.3f}")
print(f"gap a2^2-k2^2: {gap:.3f}; M_1, M_2: {M[0]:.3f} {M[1]:.3f}")
print(f"x share of kinetic energy, cos member of l=1: {share_x:.4f}")
print(f"sum over l=0: {terms.sum():.6f}; closed: {(E2 + 2) / 64:.6f}")
print(f"share of the (0,2) level in the sum: {near_share:.4f}")
print(f"l=1 splitting/eta: ellipse {coef1:.4f}, law {law1:.4f}")
print(f"l=2 splitting/eta^2: ellipse {coef2:.3f}, law {law2:.3f}")
print(f"l=2 relative coefficient -(k2^2+2)/2: {-(E2 + 2) / 2:.3f}")
print("powers of eta, l=1,2,3: " + " ".join(f"{p:.3f}" for p in powers))
print(f"pure cos2t wall, l=2 splitting/eta^2: {pure2:.3f}")
print(f"cos4t wall, l=2 splitting/amplitude: {four_lobe:.3f}")
print(f"crossover eta*: {eta_star:.4f}")
print(f"mass {mass} m_e, R {R} nm, eta {eta}")
print(f"full axes: {2*R*np.exp(eta):.2f} and {2*R*np.exp(-eta):.2f} nm")
print(f"energy unit hbar^2/(2mR^2): {unit:.3f} meV")
print(f"round-wire (0,1), (1,1): {unit*a[0]**2:.2f} {unit*E1:.2f} meV")
print(f"round-wire (2,1), (0,2): {unit*E2:.2f} {unit*a[1]**2:.2f} meV")
print("splittings cos-sin in meV:")
print("eta    l=1 full  l=1 law  l=2 full  l=2 law  l=2 two-level")
for x in (0.005, 0.01, 0.02, 0.04, 0.08):
    s1, s2 = splitting(1, ellipse(x)), splitting(2, ellipse(x))
    assert abs(two_level(x) / s2 - 1) < 0.05
    print(f"{x:.3f} {unit*s1:9.4f} {unit*law1*x:9.4f} {unit*s2:9.4f}"
          f" {unit*law2*x*x:9.4f} {unit*two_level(x):9.4f}")

# --- sizes of neglected effects
split1 = abs(unit * splitting(1, ellipse(eta)))


def nonparabolic(e_mev):
    e = e_mev / 1e3
    return (np.sqrt(1 + 4 * alpha * e) - 1) / (2 * alpha) * 1e3


def soft_wall(l, zero):
    """Round-wire level (meV) for a finite barrier, flux continuous."""
    def mismatch(k):
        kap = np.sqrt(mass_b * (barrier - kin * k * k / mass) / kin)
        outside = kap * kvp(l, kap * R) / kv(l, kap * R) / mass_b
        return k * jvp(l, k * R) / mass - outside * jv(l, k * R)
    k = brentq(mismatch, 0.7 * zero / R, zero / R)
    return kin * k * k / mass * 1e3


np1 = nonparabolic(unit * E1)
np_split = abs(nonparabolic(unit * level(1, "cos", ellipse(eta)))
               - nonparabolic(unit * level(1, "sin", ellipse(eta))))
soft1, soft2 = soft_wall(1, k1), soft_wall(2, k2)
soft02 = soft_wall(0, a[1])
soft_split = split1 * (soft1 / (unit * E1))**1.5  # wall moved outward
broad = const.hbar / (mobility * 1e-4 * mass * const.m_e) * 1e3
kT = const.k / const.e * 1e3
drop = field * 1e8 * R * 1e-9 * 1e3               # e F R in meV
field_split = sum((drop * np.sum(area * rr * np.cos(tt) * one_c[0]
                                 * mode(0, n)[0]))**2
                  / (unit * (E1 - a[n - 1]**2)) for n in range(1, 7))
bend = const.e * density * 1e9 / (4 * np.pi * const.epsilon_0 * eps_r) * 1e3
r2_diff = np.sum(area * rr**2 * (two_c[0]**2 - mode(0, 2)[0]**2))
fermi = kin / mass * (np.pi * density / 2)**2 * 1e3
print(f"nonparabolicity {alpha}/eV: E(1,1) {np1:.2f} meV,"
      f" l=1 splitting {np_split:.3f} meV")
print(f"barrier {barrier} eV, mass {mass_b} m_e: E(1,1) {soft1:.2f} meV")
print(f"same barrier: (2,1) {soft2:.2f}, (0,2) {soft02:.2f} meV,"
      f" gap {soft02 - soft2:.2f} meV")
print(f"hard-wall gap (0,2)-(2,1): {unit * gap:.2f} meV")
print(f"same barrier, estimated l=1 splitting: {soft_split:.3f} meV")
print(f"kT at 300 K and 4 K: {300 * kT:.2f} {4 * kT:.3f} meV")
print(f"hbar/tau at {mobility:.0f} cm2/Vs: {broad:.2f} meV")
print(f"transverse field {field} MV/cm: e F R {drop:.2f} meV,"
      f" l=1 splitting {field_split:.3f} meV")
print(f"{density} electrons/nm, eps_r {eps_r}: bending {bend:.2f} meV,"
      f" gap change {bend * r2_diff:+.2f} meV")
print(f"Fermi energy above (0,1) at that density: {fermi:.2f} meV")
print(f"(1,1) above (0,1): {unit * (E1 - a[0]**2):.2f} meV")
print("tests ok")
```

It prints:

```
k1, k2, a1, a2: 3.8317 5.1356 2.4048 5.5201
k1^2, k2^2, a2^2: 14.682 26.375 30.471
gap a2^2-k2^2: 4.097; M_1, M_2: 1.696 19.573
x share of kinetic energy, cos member of l=1: 0.7500
sum over l=0: 0.443353; closed: 0.443353
share of the (0,2) level in the sum: 0.9997
l=1 splitting/eta: ellipse -29.3640, law -29.3639
l=2 splitting/eta^2: ellipse -374.150, law -374.185
l=2 relative coefficient -(k2^2+2)/2: -14.187
powers of eta, l=1,2,3: 1.000 1.994 2.997
pure cos2t wall, l=2 splitting/eta^2: -334.590
cos4t wall, l=2 splitting/amplitude: -52.749
crossover eta*: 0.0523
mass 0.041 m_e, R 15.0 nm, eta 0.02
full axes: 30.61 and 29.41 nm
energy unit hbar^2/(2mR^2): 4.130 meV
round-wire (0,1), (1,1): 23.88 60.64 meV
round-wire (2,1), (0,2): 108.93 125.85 meV
splittings cos-sin in meV:
eta    l=1 full  l=1 law  l=2 full  l=2 law  l=2 two-level
0.005   -0.6064   -0.6064   -0.0385   -0.0386   -0.0385
0.010   -1.2128   -1.2127   -0.1531   -0.1545   -0.1531
0.020   -2.4261   -2.4255   -0.5965   -0.6182   -0.5969
0.040   -4.8555   -4.8510   -2.1829   -2.4727   -2.1887
0.080   -9.7382   -9.7020   -6.9478   -9.8906   -6.9952
nonparabolicity 1.2/eV: E(1,1) 56.77 meV, l=1 splitting 2.135 meV
barrier 2.0 eV, mass 0.3 m_e: E(1,1) 47.99 meV
same barrier: (2,1) 86.64, (0,2) 100.71 meV, gap 14.07 meV
hard-wall gap (0,2)-(2,1): 16.92 meV
same barrier, estimated l=1 splitting: 1.708 meV
kT at 300 K and 4 K: 25.85 0.345 meV
hbar/tau at 3000 cm2/Vs: 9.41 meV
transverse field 0.01 MV/cm: e F R 15.00 meV, l=1 splitting 0.464 meV
0.1 electrons/nm, eps_r 13.9: bending 10.36 meV, gap change +1.01 meV
Fermi energy above (0,1) at that density: 22.93 meV
(1,1) above (0,1): 36.75 meV
tests ok
```
